Raman selection rules for backscattering from zincblende (001), (110) and (111) faces

**Question**

A Raman microscope examines polished GaAs wafers in backscattering. Light enters along the inward surface normal, and the light scattered back along the outward unit normal n is collected. The axes x, y, z are the cube axes, and all polarizations are real unit vectors inside the crystal.

A long-wave optical phonon displaces one sublattice against the other by u and changes the susceptibility by

δχ_jk = Σ_i R_ijk u_i.

The phonon is longitudinal (LO) if u is parallel to its wavevector q, and transverse (TO) if u is perpendicular to q. A phonon is called permitted on a face if at least one choice of polarizations gives it a non-zero first-order intensity.

Rough typical data: wavelength 532 nm, refractive index 4.1, extinction coefficient 0.3, LO at 292 cm⁻¹, TO at 268 cm⁻¹, high-frequency dielectric constant ε∞ = 11, temperature 300 K.

**(a) Find the form of R_ijk from the crystal symmetry, and explain why LO and TO phonons may have different Raman constants.**

*Model answer.* The tensor must be unchanged by every operation of the zincblende point group.

The two-fold rotation about z reverses x and y. It multiplies R_ijk by −1 for each index equal to x or y, so the number of x indices plus the number of y indices must be even. The rotation about x requires the same of y and z. The three numbers therefore have equal parity. They add up to 3, so all are odd, and each index occurs once.

The three-fold rotation x→y→z→x gives R_xyz = R_yzx = R_zxy. The mirror that exchanges x and y gives R_xyz = R_yxz. All six surviving elements are equal:

R_ijk = d if i, j, k are all different, and 0 otherwise.

For a displacement u the Raman matrix is therefore

R(u) = d × [ 0, u_z, u_y ; u_z, 0, u_x ; u_y, u_x, 0 ].

An LO phonon in a polar crystal also carries an electric field along q, parallel to u. This field changes χ through the electro-optic effect. Since the field is a vector like u, its tensor has the same form, and only the constant changes. We write d_L for LO and d_T for TO.

The TO field is neglected here; part (f) justifies this. Also neglected is Fröhlich scattering that depends on the size of q, which can matter near an electronic resonance.

**(b) Express the LO and TO intensities through the incident and scattered polarizations e_i and e_s.**

*Model answer.* The scattered amplitude is e_s·R(u)·e_i = d u·v, where

v = (e_sy e_iz + e_sz e_iy, e_sz e_ix + e_sx e_iz, e_sx e_iy + e_sy e_ix).

Momentum conservation gives q = k_i − k_s. Here k_i points along −n and k_s along +n, so q lies along the normal. The LO displacement is along n, and the two TO displacements lie in the surface plane.

The two TO modes vibrate independently, so their intensities add. The squares of the components of v along three perpendicular directions sum to |v|², hence

I_L = S_L (n·v)²,
I_T = S_T [ |v|² − (n·v)² ].

The strengths S_L and S_T are proportional to d² (N+1)/ω. The factor 1/ω comes from the squared vibration amplitude, and N+1 is the factor for creating a phonon when N are thermally present.

**(c) Evaluate both intensities on (001), (110) and (111). Which phonons does each face permit?**

*Model answer.* Let a and b be the angles of e_i and e_s from a chosen axis in the surface.

*(001), angles from [100].* With e_i = (cos a, sin a, 0) and e_s = (cos b, sin b, 0), every term in v_x and v_y contains a vanishing z component. What remains is

v_z = cos b sin a + sin b cos a = sin(a+b).

Since n = z,

I_L = S_L sin²(a+b), I_T = 0.

Only the longitudinal phonon is permitted. It too vanishes when both fields lie along [100], where a + b = 0.

*(110), angles from [001] towards [1−10].* Now e_i = (sin a/√2, −sin a/√2, cos a), and e_s is the same with b. Then

v_x = −(sin b cos a + cos b sin a)/√2 = −sin(a+b)/√2,
v_y = +sin(a+b)/√2,
v_z = −(sin a sin b)/2 − (sin a sin b)/2 = −sin a sin b.

With n = (1,1,0)/√2, the first two components cancel in n·v, so

I_L = 0, I_T = S_T [ sin²(a+b) + sin²a sin²b ].

Only transverse phonons are permitted. They vanish when both fields lie along [001].

*(111).* The components of each polarization sum to zero, because the field is perpendicular to (1,1,1). Therefore

n·v = (1/√3) Σ_{j≠k} e_sj e_ik
= (1/√3) [ (Σ_j e_sj)(Σ_k e_ik) − e_s·e_i ]
= −cos(a−b)/√3.

For |v|², expand the three squares and use |e_s| = |e_i| = 1:

|v|² = Σ_{j≠k} e_sj² e_ik² + 2 Σ_{j<k} e_sj e_ij e_sk e_ik
= [1 − W] + [(e_s·e_i)² − W], with W = Σ_j e_sj² e_ij².

The cube axes project onto the plane as three vectors of length √(2/3), at angles θ_j spaced by 120°. Thus e_ij = √(2/3) cos(a−θ_j), and likewise for e_sj with b, so

e_sj e_ij = (1/3) [ cos(a−b) + cos(a+b−2θ_j) ].

On squaring and summing over j, the cross term vanishes, and the three squared cosines containing θ_j sum to 3/2:

W = (1/9) [ 3cos²(a−b) + 3/2 ] = cos²(a−b)/3 + 1/6.

Hence |v|² = 1 + cos²(a−b) − 2W = 2/3 + cos²(a−b)/3. Subtracting (n·v)² gives

I_L = (S_L/3) cos²(a−b), I_T = 2S_T/3.

Both kinds are permitted. Crossed polarizations remove LO, while TO does not depend on the polarization angles.

**(d) Sum the intensities over two perpendicular incident and two perpendicular scattered polarizations for any face. Are there other orientations on which LO or TO is forbidden?**

*Model answer.* Write the sums as S_L L and S_T T, and define

s = n_x²n_y² + n_y²n_z² + n_z²n_x², p = n_x n_y n_z.

Let M = R(n)/d, and let P = 1 − nnᵀ project onto the surface plane. L is the sum of the squared elements of the symmetric matrix PMP:

L = tr(PMPM) = tr M² − 2|Mn|² + (n·Mn)².

Here tr M² = 2, Mn = 2(n_y n_z, n_z n_x, n_x n_y) and n·Mn = 6p. Therefore

L = 2 − 8s + 36p².

Next apply the same expression to unit displacements along x, y and z, and add. For x, the trace is 2, the squared vector length is n_y² + n_z² = 1 − n_x², and the last term is (2n_y n_z)². The total is

L + T = 6 − 2(3 − 1) + 4s = 2 + 4s,

so that

T = 12s − 36p².

The pair (L, T) is (2, 0) on (001), (0, 3) on (110) and (2/3, 8/3) on (111).

To find every zero of T, use Σn_i² = 1 to write

T = 12 [ n_x²n_y²(1−n_z²) + n_y²n_z²(1−n_x²) + n_z²n_x²(1−n_y²) ].

No term is negative. The first equals n_x²n_y²(n_x²+n_y²), which vanishes only if n_x n_y = 0, and the others behave alike. All three products vanish only when n is a cube axis. TO is thus forbidden only on {001} faces.

If L = 0, every element of PMP is zero, and so is its trace, tr M − n·Mn = −6p. One component of n must vanish, say n_z. Then L = 2 − 8n_x²n_y² = 0 gives n_x²n_y² = 1/4. Together with n_x² + n_y² = 1, this requires n_x² = n_y² = 1/2. LO is thus forbidden only on {110} faces. Every other orientation permits both.

**(e) Take (d_L/d_T)² = 1.7. Predict the LO/TO intensity ratio on (111). Then estimate the forbidden signals caused by a 4° miscut of (001), and by an objective of numerical aperture 0.5 on (001) and (110).**

*Model answer.* At 300 K the factor (N+1)/ω is smaller for LO than for TO by the ratio 0.881. The strength ratio is

r = S_L/S_T = 1.7 × 0.881 = 1.50.

For parallel polarizations on (111), I_L/I_T = r(1/3)/(2/3) = 0.75. For the polarization sums it is rL/T = r/4 = 0.37. The remaining estimates also use polarization sums.

*Miscut.* Tilt the normal from z by a small angle δ. Then n_x² + n_y² ≈ δ², s ≈ δ², and p² is of order δ⁴ or smaller. To leading order T ≈ 12δ² and L ≈ 2, so

T/L ≈ 6δ².

For δ = 4° = 0.0698 rad this is 0.029. The full formula, for a tilt towards [110], gives 0.0296. Dividing by r, TO has 2.0 % of the LO intensity.

*Aperture.* Refraction narrows the cone inside the crystal to sin θ = 0.5/4.1, or θ = 0.122 rad (7.0°). Assume that incident and collected rays fill this cone uniformly and independently, and ignore angle-dependent transmission.

Write the ray directions as −n+α and n+β, with small in-plane vectors α and β. Taking equal wavevector lengths, q lies along n+γ, where γ = (β−α)/2. To first order, an in-plane polarization t becomes t + (α·t)n for incident light and t − (β·t)n for scattered light, which keeps it perpendicular to its ray. A transverse displacement t becomes t − (γ·t)n.

On (001), insert these vectors into the amplitude, which needs one x, one y and one z component. For the displacement near x, the amplitudes with (scattered, incident) polarizations are

(x,x): 0
(x,y): −(β_x+γ_x)
(y,x): α_x−γ_x
(y,y): α_y−β_y = −2γ_y.

The displacement near y gives the same with x and y exchanged. Adding all squares,

T ≈ |β+γ|² + |α−γ|² + 4|γ|².

Here β+γ = (3β−α)/2 and α−γ = (3α−β)/2. For a uniform cone the mean of |α|² and of |β|² is θ²/2, and α·β averages to zero. Each of the first two terms averages to (10/4)(θ²/2) = 5θ²/4, and the third to θ². Thus T ≈ 7θ²/2, and with L ≈ 2

T/L ≈ 7θ²/4 = 0.026 on (001).

On (110), let m = (1,−1,0)/√2. In the axes n, m, z the only non-zero elements of R/d are those with indices n,n,z, equal to +1, and m,m,z, equal to −1, in any order. The LO amplitudes for displacement n+γ are

(m,m): −γ_z
(m,z): −(β_m+γ_m)
(z,m): α_m−γ_m
(z,z): α_z−β_z = −2γ_z.

Each component of α and β has mean square θ²/4. The two γ_z terms together average to 5(θ²/8), and each of the other two to (10/4)(θ²/4) = 5θ²/8. Their sum is L ≈ 15θ²/8, and with T ≈ 3

L/T ≈ 5θ²/8 = 0.0093 on (110).

Integration over the cones without the small-angle expansion gives 0.0263 and 0.0093. Angle-dependent transmission at the surface would raise both by about 4 %, to 0.0275 and 0.0097. Including r, the forbidden TO on (001) is 1.8 % of LO, and the forbidden LO on (110) is 1.4 % of TO. The high refractive index helps: at fixed aperture, the leakage falls approximately as the inverse square of the index.

**(f) Assess the neglected TO field, the absorption of light and the effect of free electrons. What do they imply for a real GaAs wafer?**

*Model answer.* Use wavenumbers, and let Q = q/2π = 2 × 4.1/(532 nm) = 1.54×10⁵ cm⁻¹. A transverse wave satisfies ε(ω)ω² = Q², with

ε(ω) = ε∞ (ω_L² − ω²)/(ω_T² − ω²).

Rearranging, ω_T² − ω² = ε∞(ω_L² − ω²)ω²/Q². The right side is small, so put ω ≈ ω_T there, and write the left side as 2ω_T times the shift:

ω_T − ω ≈ ε∞(ω_L² − ω_T²)ω_T/(2Q²) = 8.3×10⁻⁴ cm⁻¹.

The phonon's own electric field causes both this shift and the 24 cm⁻¹ LO–TO splitting, because it adds a force on the ions. Each shift is nearly proportional to the field per unit displacement. The TO field is therefore only a few times 10⁻⁵ of the LO field, and its electro-optic contribution can be neglected.

Absorption weakens the light on the way in and out. The signal falls to 1/e at a depth 532 nm/(8π × 0.3) = 71 nm. The confinement spreads the length of q, but at normal incidence it leaves q along n, and the selection rules survive. The aperture estimates in (e) assume a transparent crystal. With absorption, oblique rays also excite the surface optical mode, where ε(ω) = −1, at about 290 cm⁻¹, close to LO. In a dielectric-continuum half-space with these data, this raises the weight near the LO frequency on (110) from 0.0093 to about 0.013 of the TO weight, while the ratio on (001) stays at 0.026.

Free electrons couple to the LO field. Take undamped electrons of density ρ and effective mass m*, and use their response in the limit of small q. Their plasma wavenumber ω_p, screened by ε∞, is given by (2πcω_p)² = ρe²/(ε₀ε∞m*). A longitudinal mode requires the total dielectric function to vanish; divided by ε∞, this reads

(ω_L² − ω²)/(ω_T² − ω²) − ω_p²/ω² = 0.

Multiplying out gives

ω⁴ − (ω_L² + ω_p²)ω² + ω_p²ω_T² = 0.

For an effective mass of 0.067 electron masses, the upper root stays near 292 cm⁻¹ at 10¹⁶ cm⁻³ but is about 380 cm⁻¹ at 10¹⁸ cm⁻³. The second value is rough and too low, because the small-q response ignores the electrons' own velocities. At 10¹⁸ cm⁻³ the Fermi velocity v_F = ħ(3π²ρ)^(1/3)/m* gives q v_F/(2πc) ≈ 270 cm⁻¹, which is not small beside the mode frequency, and this motion raises the mode further. The full electron response at this q and 300 K, for weak damping, puts the upper mode at roughly 450 cm⁻¹ for a non-parabolic band (non-parabolicity about 0.6 eV⁻¹) and 480 cm⁻¹ for a parabolic one; an electron damping of 55 cm⁻¹ lowers both peaks by about 15 cm⁻¹. The equation also has a lower root, 243 cm⁻¹ at 10¹⁸ cm⁻³, which approaches ω_T as ρ grows. This small-q value is not reliable either: it lies inside the range of single-electron excitations, which reaches about 320 cm⁻¹ at this q and density, and the full electron response puts the lower Raman peak at about 266 to 270 cm⁻¹, on the TO frequency. The mode is longitudinal and hence permitted on (001), where it can be mistaken for a forbidden TO line.

The optical data and phonon frequencies above are rough values for GaAs, and the strength ratio 1.7 is an assumption. For a lightly doped (001) wafer the model predicts a dominant LO line, with TO at the percent level from miscut and aperture. Heavy n-type doping breaks the assumption of a bare LO phonon and raises the upper mode by 100 to 200 cm⁻¹ at 10¹⁸ cm⁻³ and by several hundred cm⁻¹ at a few times that density. A surface layer depleted of electrons would keep its LO frequency near the undoped value; for a band bending of about 0.75 V this layer is roughly 330 nm thick at 10¹⁶ cm⁻³ and 33 nm at 10¹⁸ cm⁻³, to be compared with the 71 nm probing depth. Its spectrum is not calculated here, nor is the LO scattering that its static field, about 4×10⁵ V/cm at the surface for 10¹⁸ cm⁻³, can induce in geometries that are otherwise forbidden.

Fröhlich scattering also remains unquantified. The photon energy, 2.33 eV, is about 0.6 eV below a rough E1 gap of 2.9 eV, and this distance alone does not fix its strength. A weak forbidden line is therefore not, by itself, proof of misorientation.

Calculated quantities

```
Invariant third-rank tensors under Td: 1
Searches ending at L=0 (all {110}): 24 of 24
Searches ending at T=0 (all {001}): 24 of 24
Laser 532 nm, index 4.1, extinction 0.3
LO 292 cm^-1, TO 268 cm^-1, eps_inf 11
Lattice constant 0.565 nm, electron mass 0.067 m0
Temperature 300 K, assumed (dL/dT)^2 = 1.7
Thermal and amplitude factor LO/TO: 0.881
Strength ratio r = LO/TO: 1.498
Face, in/out fields: LO factor, TO factor, LO signal (r x factor)
(001) [100]/[100]    0.0000  0.0000  0.0000
(001) [100]/[010]    1.0000  0.0000  1.4980
(001) [110]/[110]    1.0000  0.0000  1.4980
(110) [001]/[001]    0.0000  0.0000  0.0000
(110) [1-10]/[1-10]  0.0000  1.0000  0.0000
(110) [1-10]/[001]   0.0000  1.0000  0.0000
(111) [1-10]/[1-10]  0.3333  0.6667  0.4993
(111) [1-10]/[11-2]  0.0000  0.6667  0.0000
Face, polarization sums: L, T, LO signal r x L
(001) 2.0000  0.0000  2.9960
(110) 0.0000  3.0000  0.0000
(111) 0.6667  2.6667  0.9987
(111) parallel fields, LO/TO signal: 0.749
Miscut 4.0 deg from (001) towards [110]
  T/L: 0.02955, small-angle law 0.02924
  TO/LO signal: 1.97 %
Aperture 0.50: internal half-angle 7.00 deg = 0.1223 rad
  (001) T/L: 0.02635, small-angle law 0.02616
  (001) TO/LO signal: 1.76 %
  (110) L/T: 0.00931, small-angle law 0.00934
  (110) LO/TO signal: 1.39 %
Phonon wavevector q: 0.0968 nm^-1
q/(2 pi/a): 0.0087, q a: 0.0547
Probing depth (two-way 1/e): 70.6 nm
Polariton lowering of TO: 8.34e-04 cm^-1
Fourth-power frequency factor, LO below TO by: 0.52 %
Photon energy 2.331 eV; below rough E1 gap 2.9 eV by 0.57 eV
Electrons 1e+16 cm^-3: plasma 34.9 cm^-1, upper LO mode 292.3 cm^-1
Electrons 1e+18 cm^-3: plasma 348.9 cm^-1, upper LO mode 384.5 cm^-1
```
